\section*{Electron counting for the GaAs(001) beta2(2x4) surface}

\section{Definitions and conventions}

The surface is GaAs(001), electrically neutral as a whole. Coordinate $u$ runs along the arsenic dimer bond, the $[\bar110]$ direction, and $v$ runs across it, along $[110]$. A $(2\times N)$ cell has two lattice sites along $u$ and $N$ along $v$. The unreconstructed layer has one atom per site, so a complete layer of the $(2\times4)$ cell has eight atoms.

Arsenic brings five valence electrons and gallium three. Each atom has four $sp^3$ hybrids. A hybrid that points to a neighbour forms a two-electron bond; one that does not is a dangling hybrid. The symbols, all per surface cell, are:
\begin{itemize}
\item $D$, the number of As--As dimers, in whichever layer they lie;
\item $G$, the number of Ga dangling hybrids;
\item $S$, the number of electrons lacking when all bonds and all As dangling hybrids are doubly filled and all Ga dangling hybrids are empty.
\end{itemize}
A negative $S$ is a surplus. The beta2 cell has two As dimers in the top layer, six Ga atoms in the second layer, and one As dimer in the third layer, in the trench left by two missing Ga atoms. The result derived below is
\begin{equation}
S=D-\tfrac34G,\qquad S_{\beta2}=3-\tfrac34\times4=0 .
\label{eq:rule}
\end{equation}
The three electrons needed by the dimers thus come from the gallium atoms of the same neutral surface. No charge is added from outside.

\section{The electron budget of one bond and one dimer}

In bulk GaAs the four bonds of an atom are equivalent by symmetry. Its valence electrons are therefore shared equally among them: $5/4$ per bond from As and $3/4$ from Ga. Since
\begin{equation}
\tfrac54+\tfrac34=2,
\end{equation}
each Ga--As bond is full, and bonds need not exchange electrons. These shares are a way of keeping accounts. They are not measured atomic charges, because the electron pair of a polar bond lies closer to As.

An As atom in a dimer has two back bonds to Ga, one bond to its partner, and one dangling hybrid. It must supply $5/4$ to each back bond, one electron to the dimer bond, and two to its lone pair:
\begin{equation}
2\times\tfrac54+1+2=\tfrac{11}{2}.
\end{equation}
It owns five electrons, so it lacks $11/2-5=1/2$. A dimer has two such atoms and lacks
\begin{equation}
2\times\tfrac12=1\ \text{electron}.
\label{eq:dimer}
\end{equation}
The argument uses only the bonds of the atom, not its height. A third-layer dimer whose atoms each keep two Ga back bonds therefore also lacks one electron.

A Ga atom that has lost one neighbour keeps three bonds, to which it supplies $3\times3/4=9/4$. With its dangling hybrid empty it has
\begin{equation}
3-\tfrac94=\tfrac34
\end{equation}
electron left over. A Ga atom with two dangling hybrids releases twice as much. Subtracting the release of all $G$ hybrids from the need of all $D$ dimers gives Eq.~\eqref{eq:rule}. The rule presumes that every As atom that has lost Ga neighbours is a dimer atom of the kind just described, and that no Ga--Ga bonds form.

\section{Counting the bonds of beta2}

Each Ga atom in the second layer has two hybrids pointing up and two pointing down. The six Ga atoms have $6\times2=12$ upward hybrids. Each of the four top As atoms has two back bonds, which use $4\times2=8$ of them. Hence
\begin{equation}
G=12-8=4 .
\end{equation}

The third layer has eight As atoms with $8\times2=16$ upward hybrids. The six Ga atoms bond to $6\times2=12$ of these, and four remain. The missing Ga atoms are neighbours along $u$, and the upward bonds of third-layer As also run along $u$. The four broken bonds therefore belong to two As atoms, two on each. These atoms use one hybrid each for a mutual bond and keep one lone pair each. This is the third-layer dimer, so $D=2+1=3$ and $S=0$.

The same balance follows without any statement about transfer between dimers and gallium. Cut the crystal below the third layer. Each third-layer As atom gives $2\times5/4=5/2$ electrons to its two lower bonds, and the remaining $5/2$ belong to the surface region. The electrons available are
\begin{equation}
4\times5+6\times3+8\times\tfrac52=20+18+20=58 .
\end{equation}
The region contains 8 bonds between top As and Ga, 12 bonds between Ga and third-layer As, 3 dimer bonds, and 6 As lone pairs. The electrons needed are
\begin{equation}
2\,(8+12+3+6)=58 .
\end{equation}

\section{Why the period is four when no Ga--Ga bonds form}

Take first a complete Ga layer in a $(2\times N)$ cell that carries $D$ top dimers. The $2N$ Ga atoms have $4N$ upward hybrids, and the $2D$ As atoms use $4D$ of them:
\begin{equation}
G=4N-4D=4(N-D).
\end{equation}
Inserting this in Eq.~\eqref{eq:rule} gives
\begin{equation}
S=D-3(N-D)=4D-3N .
\end{equation}
Balance requires $D/N=3/4$. As 3 and 4 have no common factor, the smallest cell has $N=4$ and $D=3$. This is the beta$(2\times4)$ structure, with three top dimers and one missing dimer.

The beta2 structure follows from beta in three moves.
\begin{enumerate}
\item Remove a top dimer next to the missing one. Then $D$ falls by 1 and $G$ rises by 4.
\item Remove the two Ga atoms between the two vacant dimer sites. Both of their upward hybrids were dangling, so $G$ falls by 4.
\item Join the two uncovered third-layer As atoms. Then $D$ rises by 1.
\end{enumerate}
Both $D$ and $G$ return to their former values. Beta and beta2 are therefore equivalent for electron counting, and the count cannot choose between them.

If the second move is omitted, two dimers sit on a complete Ga layer, with $D=2$, $G=8$ and $S=-4$. The surplus can be taken up by Ga--Ga bonds. If $B$ such bonds form, $2B$ hybrids cease to be empty and the bonds hold $2B$ electrons. The release from all eight hybrids is still $8\times3/4=6$, so
\begin{equation}
S=2+2B-6=2B-4 ,
\end{equation}
which vanishes for $B=2$. An implementation that allows metal--metal bonds must therefore count them as filled pairs; Eq.~\eqref{eq:rule} alone would reject this balanced structure. For a complete Ga layer in a $(2\times N)$ cell the general form is $S=4D+2B-3N$. A $(2\times2)$ cell with $D=1$ and $B=1$ then balances as well, so once Ga--Ga bonds are allowed the count alone does not fix the period at four.

\section{From the count to a gap}

The count assumes that bonds and As lone pairs lie below the Fermi level, and Ga dangling hybrids above it. A hybrid-orbital Hamiltonian gives a sufficient condition for this. Let the As and Ga hybrid energies be $e_{\rm As}<e_{\rm Ga}$. Two hybrids in a bond are coupled by $-V_2$, and any two hybrids on one atom by $-V_1$, with $V_1,V_2>0$.

For $V_1=0$ the Hamiltonian $H_0$ separates into bonds and single dangling hybrids. Its levels are
\begin{align}
E^{\pm}_{\rm GaAs}&=\frac{e_{\rm As}+e_{\rm Ga}}2
 \pm\sqrt{\left(\frac{e_{\rm Ga}-e_{\rm As}}2\right)^2+V_2^2},\\
E^{\pm}_{\rm AsAs}&=e_{\rm As}\pm V_2,
\end{align}
together with $e_{\rm As}$ and $e_{\rm Ga}$ for the dangling hybrids. The square root exceeds $(e_{\rm Ga}-e_{\rm As})/2$, so $E^-_{\rm GaAs}<e_{\rm As}$ and $E^+_{\rm GaAs}>e_{\rm Ga}$. The highest filled level is thus the As lone pair. The lowest empty level is either the Ga dangling hybrid or the antibonding level of a dimer, and the gap is
\begin{equation}
\Delta_0=\min(e_{\rm Ga}-e_{\rm As},\,V_2).
\end{equation}

The same-atom coupling adds to each atom the $4\times4$ block $W=V_1(I-J)$, where $I$ is the unit matrix and every element of $J$ is 1. The eigenvalues of $J$ are 4, once, and 0, three times. Those of $W$ are therefore $-3V_1$, once, and $+V_1$, three times. By Weyl's inequality, adding $W$ raises no ordered level by more than $V_1$ and lowers none by more than $3V_1$. The levels of $H_0$ do not depend on wave vector, so the gap between all filled and all empty bands obeys
\begin{equation}
\Delta\ge\Delta_0-V_1-3V_1
=\min(e_{\rm Ga}-e_{\rm As},V_2)-4V_1 .
\label{eq:bound}
\end{equation}
While the right side is positive, no level crosses the gap as $V_1$ is turned on, and the number of levels below it stays equal to the number of bonds plus As lone pairs. A negative right side does not imply a metal. It means that the bound decides nothing and the spectrum must be calculated.

\section{Worked example}

\subsection{Slab and levels}

The slab has six layers, alternating from As at the top to Ga at the bottom. With the lattice constant $a=0.565$~nm, sites are $a/\sqrt2$ apart and layers $a/4$ apart. In units of the site spacing, the $(u,v)$ offsets of the layers are $(0,0)$, $(0,\tfrac12)$, $(\tfrac12,\tfrac12)$, $(\tfrac12,0)$, $(0,0)$ and $(0,\tfrac12)$. Top dimers occupy rows 0 and 1 of the four rows, numbered from 0, and the Ga pair of row 2 is absent. Dimer atoms are shifted along $u$ to a separation of 0.25~nm; no other relaxation is included. Atoms closer than 0.30~nm, periodic images included, are bonded.

Each bottom Ga atom has two broken bonds. Each is closed by a pseudo-hydrogen that carries $5/4$ electron and has one orbital at $e_{\rm As}$, coupled by $-V_2$. It replaces the missing As hybrid, so the lower face adds no surplus or shortage.

The round model energies are $e_{\rm As}=-11.5$~eV, $e_{\rm Ga}=-7.2$~eV and $V_2=4.0$~eV, with $V_1=0.8$~eV unless another value is stated. Equation~\eqref{eq:bound} gives
\begin{equation}
\Delta\ge\min(4.3,4.0)-4\times0.8=0.8\ \text{eV}.
\end{equation}
The Hamiltonian was diagonalized numerically at nine wave vectors, whose components are 0, $1/4$ and $1/2$ of each reciprocal period. Twice the number of levels below the guaranteed gap, minus all valence electrons in the slab, is the shortage $S$:
\begin{center}
\begin{tabular}{lrrr}
Surface & $D$ & $G$ & $S$\\
beta2 & 3 & 4 & 0\\
beta & 3 & 4 & 0\\
full As dimer layer & 4 & 0 & $+4$\\
bare Ga layer & 0 & 16 & $-12$\\
two dimers, complete Ga & 2 & 8 & $-4$
\end{tabular}
\end{center}
These spectral counts agree with Eq.~\eqref{eq:rule}. The full dimer layer isolates the need of one electron per dimer, and the bare Ga layer isolates the release of $12/16=3/4$ per hybrid.

The full dimer layer also shows what imbalance means. Its smallest cell is $(2\times1)$, which lacks one electron and so holds an odd number. Spin-degenerate bands cannot all be either full or empty with an odd number of electrons per cell. In band theory that surface is metallic unless a distortion enlarges its unit cell, so that the number of electrons per cell becomes even, or it becomes magnetic.

\subsection{Strength of the same-atom coupling}

For beta2 at neutral filling, with all other parameters fixed, the gaps over the nine wave vectors are:
\begin{center}
\begin{tabular}{rrr}
$V_1$ (eV) & gap (eV) & lower bound (eV)\\
0.0 & 4.00 & 4.00\\
0.4 & 3.92 & 2.40\\
0.8 & 3.31 & 0.80\\
1.5 & 1.61 & $-2.00$\\
2.0 & 0.62 & $-4.00$
\end{tabular}
\end{center}
These gaps belong to the six-layer slab. A finite set of wave vectors can miss a band edge, so they are upper estimates for that slab. Thickness matters more at strong coupling. Up to $V_1=0.8$~eV, a slab of 18 layers gives the same gaps to the digits shown. At 1.5~eV it gives 1.41~eV instead of 1.61~eV, and at 2.0~eV it gives $-0.07$~eV instead of 0.62~eV, which means that filled and empty bands overlap. The 18-layer values are not yet the thick-slab limit: at 1.5~eV, 30 layers give 1.37~eV. At strong coupling the lowest empty level tends to the bulk conduction edge of the model, the antibonding combination of the levels $e_{\rm As}-3V_1$ and $e_{\rm Ga}-3V_1$ coupled by $-V_2$. Measured from the top of the lone-pair band, this puts the limit near 1.34~eV at 1.5~eV and near $-0.6$~eV at 2.0~eV. A negative bound is thus compatible with an open gap, as at 1.5~eV for these slabs, and with a closed one, as at 2.0~eV for the thicker slab.

At $V_1=0.8$~eV the mean occupation is 1.95 electrons for an As dangling hybrid and 0.03 for a Ga dangling hybrid. The values differ from 2 and 0 because $V_1$ mixes each dangling hybrid with the bonds of its own atom. The integers in the counting rule refer to filled levels, not to the electron density in one hybrid.

\subsection{Sheet density, doping and temperature}

The cell area is
\begin{equation}
A=8\left(\frac{a}{\sqrt2}\right)^2=4a^2=1.277\ \text{nm}^2 .
\end{equation}
Three electrons per cell correspond to $3/A=2.35\times10^{14}$~cm$^{-2}$.

Doping breaks the assumption of a neutral surface. Suppose that surface defects hold the bands of an n-type crystal bent upward by $\phi=0.7$~eV, a rough value. For a donor density $N_d=10^{18}$~cm$^{-3}$ and relative permittivity $\epsilon=13$, full depletion gives the width
\begin{equation}
w=\sqrt{\frac{2\epsilon\epsilon_0\phi}{e^2N_d}}\approx32\ \text{nm},
\end{equation}
with $\phi$ taken as an energy. The donors transfer $N_dwA=0.040$ electron per cell to the surface, or about one electron per 25 cells. This is about 1\% of the three electrons exchanged within the cell. It hardly alters the average count, but it can fill the few defect levels that fix the Fermi energy.

For thermal excitation, treat the four Ga hybrids and six As lone pairs as narrow levels separated by $E_g$. With two spins they offer 8 empty and 12 filled states. At low excitation the electron number is $n=8e^{-(E_c-\mu)/k_BT}$ and the hole number is $p=12e^{-(\mu-E_v)/k_BT}$, where $E_c-E_v=E_g$ and $\mu$ is the chemical potential. Their product does not contain $\mu$, and neutrality sets $n=p$, so
\begin{equation}
n=\sqrt{8\times12}\;e^{-E_g/(2k_BT)} .
\end{equation}
At 850~K, a rough growth temperature, and $E_g=1.1$~eV, this gives 0.0054 electron per cell. Bulk carriers and band widths are left out.

\section{What the count does not decide}

Beta has two more Ga and two more As atoms per cell than beta2. In equilibrium with bulk GaAs these are worth two bulk formula units, whatever the arsenic chemical potential. The energy order of the two structures is thus independent of that potential, and it must come from effects outside the count.

One such effect is electrostatic. By the accounts above, each dimer As atom has charge $-e/2$ and each threefold-bonded Ga atom $+3e/4$. Both cells are neutral:
\begin{equation}
6\left(-\tfrac12\right)+4\left(\tfrac34\right)=0 .
\end{equation}
The Coulomb energy per cell is
\begin{equation}
U=\frac12\,\frac{2}{1+\epsilon}\,\frac{e^2}{4\pi\epsilon_0}
\sum_{i,j,\mathbf R}{}^{'}
\frac{q_iq_j}{|\mathbf r_j+\mathbf R-\mathbf r_i|},
\end{equation}
where $q_i$ is in units of $e$, $\mathbf R$ runs over surface lattice vectors, and the prime omits an atom's interaction with itself. The factor $2/(1+\epsilon)=1/7$ is a rough screening for charges at the boundary between vacuum and a dielectric. The sum was taken over whole cells within discs of radius 60 and 120~nm. Interactions between the dipoles of distant cells fall as the inverse cube of distance, so their sum over the plane outside a disc falls as the inverse of its radius. The limit was therefore estimated as $2U(120)-U(60)$.

The result is $U_{\beta2}-U_\beta\approx-1$~eV per cell, which favours beta2. The size depends on the screening model. If the charges are placed inside the dielectric, with their image charges included and the boundary 0.03 to 0.14~nm above the top As atoms, the difference runs from about $-1.1$ to $-0.7$~eV. These values include the interaction of each charge with its own image; without it the range is about $-0.8$ to $-0.7$~eV. Plain bulk screening by $1/\epsilon$, with no boundary, gives about $-0.6$~eV. The result is an estimate of one contribution, not a formation energy. It scales as the square of the charges: halving all of them would reduce it to about $-0.3$~eV. Relaxation, bond energies and vibrational entropy are absent.

\section{Use for real surfaces}

The beta2 structure belongs to arsenic-rich GaAs(001), as prepared in molecular-beam epitaxy. The lattice constant, dimer length and permittivity used here are close to those of GaAs, but the electronic model is schematic. For orthogonal $sp^3$ hybrids, $V_1=(E_p-E_s)/4$, where $E_s$ and $E_p$ are the atomic $s$ and $p$ energies. This is very roughly 1.5~eV for Ga and 2.5~eV for As, so 0.8~eV is low for both. With these two values the bound of Eq.~\eqref{eq:bound}, taken with the larger coupling, is $4.0-4\times2.5=-6$~eV, so the sufficient condition does not cover GaAs. The model gap of beta2 is then 0.81~eV for six layers and at most 0.13~eV for 18 layers. It closes for a thick slab, where the bulk conduction edge of the model, $-9.94$~eV, lies below the top of the lone-pair band, $-9.85$~eV. The model gaps are not predictions for GaAs: they omit further couplings between atoms and the relaxation of threefold-bonded Ga. Real wafers also break the assumptions of neutrality and perfect order. For the doping considered above, the first moves the count by about 0.04 electron per cell; steps and vacancies need their own local count.

For a proposed III--V surface, the procedure is to find the bonds, assign two electrons to each bond and each group-V lone pair, leave group-III dangling hybrids empty, and compare the total with the valence electrons. Any lower cut must be closed with the correct fractional charge. A zero difference permits a gapped surface if the filled and empty levels are separated. It proves neither that the gap is open nor that the structure has the lowest energy. A nonzero difference means that the assumed filling is impossible for a neutral surface, so other bonds, defects or partly filled levels must be considered.
